**Sign reversal of a capacitance transient by series resistance**

A junction capacitance $C$ in series with a resistance $R$, read as a parallel capacitance at angular frequency $\omega$, gives $C_m=C/(1+Q^2)$ with $Q=\omega RC$. A small transient is reversed when $Q>1$. The program asserts this formula, its slope and the split into current growth and phase rotation against complex impedances and finite differences. It also integrates the circuit in time with a slowly rising capacitance and lock-in detection; the largest deviation from the formula is 0.001 of the transient amplitude. Further assertions cover the depletion capacitance from Poisson's equation, the leakage limit, a capacitance-dependent resistance and a resistor-capacitor ladder for the film under the contact. For a lateral Ga2O3 diode with rough material values, $Q=1.812$ at 1 MHz, and a true rise of 107.1 fF is read as a fall of 13.3 fF. At 100 kHz the reading rises by 97.2 fF. The output also sizes neglected effects, of which the layer of permanently filled traps changes the amplitude most, by a factor of 0.40.

## Numerical check

```python
"""
Result under test: a junction capacitance C in series with a resistance R,
read as a parallel capacitance at angular frequency omega, gives
    C_m = C / (1 + Q^2),   Q = omega R C,
so a small capacitance transient is measured with reversed sign when Q > 1.
Symbols: Y admittance, G junction leakage conductance, W depletion width,
Nd shallow donor density, Nt density of an acceptor-like electron trap,
e emission rate. SI units are used inside; printed units are stated.
The example is a lateral Schottky diode on a Ga2O3 film (rough values).
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e

# ---------- inputs: rough material values, round geometry ----------
eps_r, mass_ratio, mobility = 10.0, 0.28, 100e-4
Nd, Nt = 5e22, 1e21
film, width, contact, gap = 1000e-9, 400e-6, 100e-6, 800e-6
V_built, V_reverse = 1.0, 4.0
temperature, trap_depth, cross_section = 360.0, 0.80, 1e-18
donor_depth = 0.036
frequency = 1e6
eps = eps_r * sc.epsilon_0
V = V_built + V_reverse
area = width * contact
omega = 2 * math.pi * frequency
kT = kB * temperature
mass = mass_ratio * m0


def admittance(C, R, w, G=0.0):
    """Junction (C with leakage G) in series with R, from impedances."""
    return 1 / (R + 1 / (G + 1j * w * C))


def reading(C, R, w, G=0.0):
    """Parallel capacitance shown by the meter."""
    return admittance(C, R, w, G).imag / w


def log_slope(function, x, h=1e-5):
    """Logarithmic derivative by central difference."""
    up, down = function(x * math.exp(h)), function(x * math.exp(-h))
    return math.log(up / down) / (2 * h)


def band_bending(edges, densities):
    """Integrate Poisson's equation over layers of uniform density."""
    x = np.concatenate([np.linspace(a, b, 51)
                        for a, b in zip(edges[:-1], edges[1:])])
    rho = np.concatenate([np.full(51, d) for d in densities])
    charge = cumulative_trapezoid(rho, x, initial=0)
    return q / eps * trapezoid(charge[-1] - charge, x)


def find_length(function, low, high):
    """Root search for a length in metres, far finer than a nanometre."""
    return brentq(function, low, high, xtol=1e-18)


# ---------- junction: true capacitance transient ----------
def depletion_width(density, volts=V):
    return math.sqrt(2 * eps * volts / (q * density))


W = depletion_width(Nd)
W_start = depletion_width(Nd - Nt)
C_end, C_start = eps * area / W, eps * area / W_start
dC = C_end - C_start
W_numeric = find_length(
    lambda z: band_bending([0, z], [Nd]) - V, W / 3, 3 * W)
assert abs(W_numeric / W - 1) < 1e-8
# Fast voltage step: traps do not follow, only the edge moves.
dV = 1e-3
edge = find_length(
    lambda z: band_bending([0, W, z], [Nd, Nd - Nt]) - V - dV, W, 1.1 * W)
C_numeric = q * area * (Nd - Nt) * (edge - W) / dV
assert abs(C_numeric / C_end - 1) < 2e-4  # finite voltage step

Nc = 2 * (mass * kT / (2 * math.pi * hbar**2))**1.5
v_thermal = math.sqrt(3 * kT / mass)
rate = cross_section * v_thermal * Nc * math.exp(-trap_depth * q / kT)


def C_true(t):
    return eps * area / depletion_width(Nd - Nt * math.exp(-rate * t))


# ---------- series resistance of the film ----------
n_film = Nd - Nt
sigma = q * n_film * mobility
R_access = gap / (width * sigma * film)
R_under = contact / (3 * width * sigma * (film - W))
R = R_access + R_under
Q = omega * R * C_end
Cm_end, Cm_start = reading(C_end, R, omega), reading(C_start, R, omega)
dCm = Cm_end - Cm_start
Q_start = omega * R * C_start
assert dC > 0 and dCm < 0

# ---------- circuit formulas against complex arithmetic ----------
for Q_test in (0.2, 0.7, 1.0, Q, 5.0):
    Rt = Q_test / (omega * C_end)
    Y = admittance(C_end, Rt, omega)
    assert abs(reading(C_end, Rt, omega) * (1 + Q_test**2) / C_end - 1) < 1e-10
    assert abs(Y.real / Y.imag - Q_test) < 1e-10
    assert abs(abs(Y - 0.5 / Rt) * 2 * Rt - 1) < 1e-10
    amp = log_slope(lambda c: abs(admittance(c, Rt, omega)), C_end)
    phase = log_slope(lambda c: admittance(c, Rt, omega).imag
                      / abs(admittance(c, Rt, omega)), C_end)
    total = log_slope(lambda c: reading(c, Rt, omega), C_end)
    cond = log_slope(lambda c: admittance(c, Rt, omega).real, C_end)
    den = 1 + Q_test**2
    assert abs(amp - 1 / den) < 1e-7
    assert abs(phase + Q_test**2 / den) < 1e-7
    assert abs(total - (1 - Q_test**2) / den) < 1e-7
    assert abs(cond - 2 / den) < 1e-7
    for s in (-0.7, -0.2, 0.3):
        varying = log_slope(
            lambda c: reading(c, Rt * (c / C_end)**s, omega), C_end)
        assert abs(varying - (1 - Q_test**2 * (1 + 2 * s)) / den) < 1e-7

scan = np.linspace(0.05, 5, 20001) / (omega * R)
scan_read = reading(scan, R, omega)
assert abs(scan[np.argmax(scan_read)] * omega * R - 1) < 1e-3
assert abs(scan_read.max() * 2 * omega * R - 1) < 1e-6

finite = dC * (1 - Q * Q_start) / ((1 + Q**2) * (1 + Q_start**2))
assert abs(finite / dCm - 1) < 1e-8
recovered = []
for C in (C_start, C_end):
    Y = admittance(C, R, omega)
    recovered.append(Y.imag / omega * (1 + (Y.real / Y.imag)**2))
assert abs((recovered[1] - recovered[0]) / dC - 1) < 1e-8

# Leakage that restores the normal sign, found from the derivative.
G_limit = (Q - 1) / R
G_root = brentq(lambda g: log_slope(
    lambda c: reading(c, R, omega, g), C_end), 0, 5 * G_limit)
assert abs(G_root / G_limit - 1) < 1e-5

# ---------- time-domain circuit with lock-in detection ----------
# Scaled units: omega = 1, final C = 1; C rises slowly by ten percent.
R_sim = np.array([0.45, Q])
decay, steps, periods = 2000.0, 60, 950
h = 2 * math.pi / steps


def C_sim(t):
    return 1 - 0.1 * math.exp(-t / decay)


def current(t, charge):
    return (math.sin(t) - charge / C_sim(t)) / R_sim


charge, worst, history = np.zeros(2), np.zeros(2), []
amplitude = np.abs(reading(1.0, R_sim, 1.0) - reading(0.9, R_sim, 1.0))
for k in range(periods):
    quadrature = np.zeros(2)
    for j in range(steps):
        t = (k * steps + j) * h
        k1 = current(t, charge)
        quadrature += 2 * k1 * math.cos(t) / steps
        k2 = current(t + h / 2, charge + h * k1 / 2)
        k3 = current(t + h / 2, charge + h * k2 / 2)
        k4 = current(t + h, charge + h * k3)
        charge = charge + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    if k >= 10:  # switch-on transient of the circuit has died out
        middle = (k * steps + (steps - 1) / 2) * h
        expected = reading(C_sim(middle), R_sim, 1.0)
        worst = np.maximum(worst, np.abs(quadrature - expected) / amplitude)
        history.append(quadrature)
# Error allowed: finite ratio of emission rate to test frequency.
assert np.all(worst < 0.02), worst
assert history[-1][0] > history[0][0] and history[-1][1] < history[0][1]

# ---------- time constants and crossover ----------
def apparent_rate(w):
    final = reading(C_end, R, w)
    d1 = final - reading(C_true(0.5 / rate), R, w)
    d2 = final - reading(C_true(1.5 / rate), R, w)
    return math.log(d1 / d2) * rate


w_cross = 1 / (R * C_end)
rate_ratio = apparent_rate(omega) / rate
rate_ratio_cross = apparent_rate(w_cross) / rate
assert abs(rate_ratio - 1) < 0.02
assert abs(rate_ratio_cross - 2) < 0.04
w_zero = 1 / (R * math.sqrt(C_start * C_end))
zero_change = reading(C_end, R, w_zero) - reading(C_start, R, w_zero)
assert abs(zero_change) < 1e-8 * dC
w_hump_top = 1 / (R * C_start)
middle_read = reading(math.sqrt(C_start * C_end), R, w_zero)
assert middle_read > reading(C_start, R, w_zero)
w_low = 2 * math.pi * 1e5
dCm_low = reading(C_end, R, w_low) - reading(C_start, R, w_low)
assert dCm_low > 0
Nt_apparent = 2 * Nd * abs(dCm) / Cm_end
assert abs(Nt_apparent / (Nt * (Q**2 - 1) / (Q**2 + 1)) - 1) < 0.03
mobility_limit = brentq(lambda m: log_slope(
    lambda c: reading(c, R * mobility / m, omega), C_end),
    mobility, 10 * mobility)

# ---------- neglected: distributed, time-varying film resistance ----------
def line_impedance(depth):
    r = contact / (width * sigma * (film - depth))
    c = eps * area / depth
    g = np.sqrt(1j * omega * r * c)
    return r / (g * np.tanh(g))


sections = 1000
r_cell = contact / (width * sigma * (film - W)) / sections
Y_next = 0j
for _ in range(sections):
    Y_node = 1j * omega * C_end / sections + Y_next
    Z_ladder = r_cell / 2 + 1 / Y_node
    Y_next = 1 / (Z_ladder + r_cell / 2)
assert abs(Z_ladder / line_impedance(W) - 1) < 2e-3  # finite cells


def full_reading(depth):
    return (1 / (R_access + line_impedance(depth))).imag / omega


dCm_full = full_reading(W) - full_reading(W_start)
assert dCm_full < 0
s_film = log_slope(lambda c: R_access + contact / (
    3 * width * sigma * (film - eps * area / c)), C_end)

# ---------- neglected: depleted faces and donor freeze-out ----------
N1 = Nc / 2 * math.exp(-donor_depth * q / kT)
n_free = brentq(lambda n: n * (n + Nt) - N1 * (Nd - Nt - n), 0, Nd)
ionised = n_free / n_film
face = depletion_width(n_film, 1.0)
R_depleted = (gap / (film - 2 * face)
              + contact / (3 * (film - W - face))) / (width * sigma)
R_worst = R_depleted / ionised
Q_worst = omega * R_worst * C_end
dCm_worst = (reading(C_end, R_worst, omega)
             - reading(C_start, R_worst, omega))
assert dCm_worst < 0

# ---------- neglected: traps near the edge stay filled ----------
fermi_depth = kT / q * math.log(Nc / n_film)
layer = depletion_width(Nd, trap_depth - fermi_depth)
W_pulse = depletion_width(Nd, V_built)
inner, outer = max(W_pulse - layer, 0), W - layer
edge_factor = (outer**2 - inner**2) / W**2
W_before = find_length(lambda z: band_bending(
    [0, inner, z], [Nd, Nd - Nt]) - V, outer, 2 * W)
W_after = find_length(lambda z: band_bending(
    [0, outer, z], [Nd, Nd - Nt]) - V, outer, 2 * W)
dC_edge = eps * area * (1 / W_after - 1 / W_before)
assert abs(dC_edge / dC / edge_factor - 1) < 0.04  # first order in Nt/Nd

# ---------- neglected: field, tunnelling, degeneracy, stray path ----------
field = 2 * V / W
tau = hbar / (2 * kT)
tunnel_factor = math.exp((q * field)**2 * tau**3 / (3 * mass * hbar))
E00 = q * hbar / 2 * math.sqrt(Nd / (mass * eps))
C_stray = sc.epsilon_0 * (eps_r + 1) / 2 * width


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Relative permittivity", eps_r)
show("Effective mass ratio", mass_ratio)
show("Film mobility", mobility * 1e4, "cm2/Vs")
show("Shallow donor density", Nd * 1e-6, "cm^-3")
show("Trap density", Nt * 1e-6, "cm^-3")
show("Film thickness", film * 1e9, "nm")
show("Strip width", width * 1e6, "um")
show("Contact length", contact * 1e6, "um")
show("Access gap", gap * 1e6, "um")
show("Built-in voltage", V_built, "V")
show("Reverse bias", V_reverse, "V")
show("Temperature", temperature, "K")
show("Trap depth", trap_depth, "eV")
show("Capture cross-section", cross_section * 1e4, "cm2")
show("Donor depth", donor_depth, "eV")
show("Test frequency", frequency / 1e3, "kHz")
show("Emission rate", rate, "s^-1", 3)
show("Final depletion width", W * 1e9, "nm")
show("True C start", C_start * 1e12, "pF", 5)
show("True C end", C_end * 1e12, "pF", 5)
show("True change", dC * 1e15, "fF")
show("Access resistance", R_access / 1e3, "kohm")
show("Resistance under contact, one third", R_under / 1e3, "kohm")
show("Series resistance", R / 1e3, "kohm")
show("Q at end of transient", Q)
show("Measured C start", Cm_start * 1e12, "pF", 5)
show("Measured C end", Cm_end * 1e12, "pF", 5)
show("Measured change", dCm * 1e15, "fF")
show("Small-signal factor dC_m/dC", (1 - Q**2) / (1 + Q**2)**2)
show("Current-amplitude log slope", 1 / (1 + Q**2))
show("Quadrature-fraction log slope", -Q**2 / (1 + Q**2))
show("Largest possible reading", 1e12 / (2 * omega * R), "pF")
show("Apparent rate / true rate, 1 MHz", rate_ratio)
show("Apparent rate / true rate, ending at Q=1", rate_ratio_cross)
show("Hump window, lower frequency", w_cross / (2e3 * math.pi), "kHz")
show("Zero net change frequency", w_zero / (2e3 * math.pi), "kHz")
show("Hump window, upper frequency", w_hump_top / (2e3 * math.pi), "kHz")
show("Measured change at 100 kHz", dCm_low * 1e15, "fF")
show("Apparent minority-trap density", Nt_apparent * 1e-6, "cm^-3", 3)
show("Mobility restoring normal sign", mobility_limit * 1e4, "cm2/Vs", 3)
show("Leakage restoring normal sign", G_limit * 1e6, "uS", 3)
show("Lock-in worst error / amplitude", worst.max(), "", 2)
show("Change with distributed varying film", dCm_full * 1e15, "fF")
show("d ln R/d ln C of film", s_film, "", 3)
show("Depleted layer per face at 1 V", face * 1e9, "nm", 3)
show("Free-carrier fraction", ionised, "", 3)
show("Q with depleted faces and freeze-out", Q_worst, "", 3)
show("Measured change in that case", dCm_worst * 1e15, "fF", 3)
show("Filled-trap edge layer", layer * 1e9, "nm", 3)
show("Amplitude factor from edge layer", edge_factor, "", 3)
show("Peak field", field * 1e-8, "MV/cm", 3)
show("Phonon-assisted rate factor at peak field", tunnel_factor, "", 3)
show("Barrier tunnelling energy E00 / kT", E00 / kT, "", 2)
show("Carrier density / Nc", n_film / Nc, "", 2)
show("Stray bypass omega*R*C of access strip",
     omega * R_access * C_stray, "", 2)
show("Circuit settling time RC", R * C_end * 1e6, "us", 3)
print("all good")
```

Running it gives:

```
Relative permittivity: 10
Effective mass ratio: 0.28
Film mobility: 100 cm2/Vs
Shallow donor density: 5e+16 cm^-3
Trap density: 1e+15 cm^-3
Film thickness: 1000 nm
Strip width: 400 um
Contact length: 100 um
Access gap: 800 um
Built-in voltage: 1 V
Reverse bias: 4 V
Temperature: 360 K
Trap depth: 0.8 eV
Capture cross-section: 1e-14 cm2
Donor depth: 0.036 eV
Test frequency: 1000 kHz
Emission rate: 7.46 s^-1
Final depletion width: 332.5 nm
True C start: 10.546 pF
True C end: 10.653 pF
True change: 107.1 fF
Access resistance: 25.48 kohm
Resistance under contact, one third: 1.59 kohm
Series resistance: 27.07 kohm
Q at end of transient: 1.812
Measured C start: 2.5012 pF
Measured C end: 2.4878 pF
Measured change: -13.34 fF
Small-signal factor dC_m/dC: -0.1245
Current-amplitude log slope: 0.2335
Quadrature-fraction log slope: -0.7665
Largest possible reading: 2.94 pF
Apparent rate / true rate, 1 MHz: 1.002
Apparent rate / true rate, ending at Q=1: 2.008
Hump window, lower frequency: 552 kHz
Zero net change frequency: 554.8 kHz
Hump window, upper frequency: 557.6 kHz
Measured change at 100 kHz: 97.17 fF
Apparent minority-trap density: 5.36e+14 cm^-3
Mobility restoring normal sign: 181 cm2/Vs
Leakage restoring normal sign: 30 uS
Lock-in worst error / amplitude: 0.001
Change with distributed varying film: -12.14 fF
d ln R/d ln C of film: -0.0293
Depleted layer per face at 1 V: 150 nm
Free-carrier fraction: 0.942
Q with depleted faces and freeze-out: 2.73
Measured change in that case: -9.71 fF
Filled-trap edge layer: 121 nm
Amplitude factor from edge layer: 0.399
Peak field: 0.301 MV/cm
Phonon-assisted rate factor at peak field: 1.41
Barrier tunnelling energy E00 / kT: 0.08
Carrier density / Nc: 0.01
Stray bypass omega*R*C of access strip: 0.0031
Circuit settling time RC: 0.288 us
all good
```
